# Why the Most Abundant Defect Need Not Dominate Self-Diffusion: test program

```python
"""Result under test: tracer self-diffusion is D* = sum over defects X of f_X c_X D_X,
so a rarer but more mobile defect can carry more tracer flux than the most abundant one.
c_X: defects per lattice site; D_X: diffusivity of the defect; f_X: correlation factor.
V = vacancy, I = self-interstitial moving by kick-out, both in a diamond lattice.
Lattice vectors are in units of a/4, with a the cubic lattice constant.
Example parameters are round values in the rough regime of silicon."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp
from scipy.sparse import csc_matrix, identity
from scipy.sparse.linalg import spsolve

K_EV = const.k / const.e
TETRA = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
ORIGIN = (0, 0, 0)


def add(u, v, sign=1):
    return (u[0] + sign * v[0], u[1] + sign * v[1], u[2] + sign * v[2])


def dot(u, v):
    return u[0] * v[0] + u[1] * v[1] + u[2] * v[2]


# ---- Equilibrium count: explicit sum over the number of defects on a small lattice
sites, cost = 400, 6.0                       # cost = free energy of formation / kT
n = np.arange(sites + 1)
log_weight = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1) - n * cost)
mean_fraction = np.sum(n * np.exp(log_weight - logsumexp(log_weight))) / sites
assert abs(mean_fraction * (np.exp(cost) + 1) - 1) < 1e-9
assert abs(mean_fraction / np.exp(-cost) - 1) < 1.1 * np.exp(-cost)  # dilute limit

# ---- Defect walks: enumerate every path and average the squared displacement
tetra = np.array(TETRA)
paths = np.zeros((1, 3), int)
for step in range(6):                        # vacancy alternates between sublattices
    paths = (paths[:, None, :] + (-1) ** step * tetra[None]).reshape(-1, 3)
HOP2_V = 3.0
assert abs(np.mean(np.sum(paths**2, axis=1)) - 6 * HOP2_V) < 1e-9
kicks = np.array([add(TETRA[i], TETRA[j], -1) for i in range(4) for j in range(4) if i != j])
paths = np.zeros((1, 3), int)
for step in range(4):
    paths = (paths[:, None, :] + kicks[None]).reshape(-1, 3)
HOP2_I = 8.0
assert abs(np.mean(np.sum(paths**2, axis=1)) - 4 * HOP2_I) < 1e-9


# ---- Correlation factors from an absorbing walk of the defect around the tracer
def next_jump_cosine(kind, radius):
    """Mean cosine between the last tracer jump and the next one.
    The tracer sits at the origin; a defect leaving the cluster adds zero."""
    t0 = TETRA[0]
    if kind == "V":
        starts = [t0]                        # the vacancy is where the tracer came from
    else:
        starts = [add(ORIGIN, t, -1) for t in TETRA[1:]]
    order = list(starts)
    index = {s: i for i, s in enumerate(order)}
    rows, cols, vals, reward = [], [], [], []
    here = 0
    while here < len(order):
        s = order[here]
        gain, moves = 0.0, []
        if kind == "V":
            sign = 1 if s[0] % 2 == 0 else -1
            for t in TETRA:
                new = add(s, t, sign)
                if new == ORIGIN:
                    gain -= dot(s, t0) / 3 / 4
                else:
                    moves.append((new, 1 / 4))
        else:
            for i, t in enumerate(TETRA):
                lattice_site = add(s, t)
                for j, u in enumerate(TETRA):
                    if i == j:
                        continue
                    if lattice_site == ORIGIN:
                        gain -= dot(u, t0) / 3 / 12
                    else:
                        moves.append((add(lattice_site, u, -1), 1 / 12))
        for new, probability in moves:
            if dot(new, new) > radius**2:
                continue
            if new not in index:
                index[new] = len(order)
                order.append(new)
            rows.append(here)
            cols.append(index[new])
            vals.append(probability)
        reward.append(gain)
        here += 1
    size = len(order)
    walk = csc_matrix((vals, (rows, cols)), shape=(size, size))
    answer = spsolve((identity(size, format="csc") - walk).tocsc(), np.array(reward))
    return float(np.mean(answer[:len(starts)]))


cos_v_small, cos_v = next_jump_cosine("V", 14), next_jump_cosine("V", 22)
cos_i_small, cos_i = next_jump_cosine("I", 14), next_jump_cosine("I", 22)
two_atom_factor = 2 * 3.0 / HOP2_I           # two atoms move per interstitial jump
F_V, f_v_small = (1 + cos_v) / (1 - cos_v), (1 + cos_v_small) / (1 - cos_v_small)
F_I, f_i_small = two_atom_factor * (1 + cos_i), two_atom_factor * (1 + cos_i_small)
assert abs(F_V - 0.5) < 2e-3                 # finite cluster radius
assert abs(F_I - f_i_small) < 1e-3

# ---- All-atom simulation: every atom is followed, defects are only the cause
CELLS = 5
PERIOD = 4 * CELLS


def wrap(u):
    return (u[0] % PERIOD, u[1] % PERIOD, u[2] % PERIOD)


even_sites = [(4 * x + b[0], 4 * y + b[1], 4 * z + b[2])
              for x in range(CELLS) for y in range(CELLS) for z in range(CELLS)
              for b in [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]]
lattice = even_sites + [wrap(add(s, TETRA[0])) for s in even_sites]
lattice_index = {s: i for i, s in enumerate(lattice)}
pockets = [wrap(add(s, TETRA[0], -1)) for s in even_sites]
pocket_index = {s: i for i, s in enumerate(pockets)}
N_SITES, N_EVEN = len(lattice), len(even_sites)
near = [[lattice_index[wrap(add(s, t, 1 if i < N_EVEN else -1))] for t in TETRA]
        for i, s in enumerate(lattice)]
cage = [[lattice_index[wrap(add(s, t))] for t in TETRA] for s in pockets]
exits = [[pocket_index[wrap(add(s, t, -1))] for t in TETRA] for s in even_sites]
# Three displacement components are packed into one integer for speed.
BASE, HALF = 2**20, 2**19
code = [t[0] + BASE * t[1] + BASE**2 * t[2] for t in TETRA]
hop_code = [[c if i < N_EVEN else -c for c in code] for i in range(N_SITES)]


def simulate(n_vacancies, interstitial_rate, seed, windows=20, events=100000):
    """Squared displacement per atom and unit time, times the number of sites.
    Each vacancy attempts one jump per unit time; recombination is switched off."""
    rng = np.random.default_rng(seed)
    occupant = list(range(N_SITES))
    vacancy = [int(v) for v in rng.choice(N_SITES, n_vacancies, replace=False)]
    for v in vacancy:
        occupant[v] = -1
    inside, pocket = N_SITES, 0              # label and place of the interstitial atom
    tokens = list(range(n_vacancies)) + [-1] * interstitial_rate
    atoms = N_SITES - n_vacancies + (interstitial_rate > 0)
    total = 0.0
    for _ in range(windows):
        moved = [0] * (N_SITES + 1)
        who = rng.integers(0, len(tokens), events).tolist()
        first = rng.integers(0, 4, events)
        second = ((first + rng.integers(1, 4, events)) % 4).tolist()
        for w, i, j in zip(who, first.tolist(), second):
            v = tokens[w]
            if v >= 0:
                s = vacancy[v]
                new = near[s][i]
                atom = occupant[new]
                if atom >= 0:
                    occupant[s] = atom
                    occupant[new] = -1
                    vacancy[v] = new
                    moved[atom] -= hop_code[s][i]
            else:
                site = cage[pocket][i]
                atom = occupant[site]
                if atom >= 0:
                    moved[inside] += code[i]
                    moved[atom] -= code[j]
                    occupant[site] = inside
                    inside = atom
                    pocket = exits[site][j]
        packed = np.array(moved, dtype=np.int64) + HALF * (1 + BASE + BASE**2)
        x = packed % BASE - HALF
        y = (packed // BASE) % BASE - HALF
        z = packed // BASE**2 - HALF
        total += float(np.sum(x * x + y * y + z * z))
    time = windows * events / len(tokens)
    return total / atoms / time * N_SITES


SIM_VAC, SIM_RATE = 3, 2
sim_v = simulate(SIM_VAC, 0, 1)
sim_i = simulate(0, SIM_RATE, 2)
sim_both = simulate(SIM_VAC, SIM_RATE, 3)
law_v = F_V * SIM_VAC * HOP2_V
law_i = F_I * SIM_RATE * HOP2_I
# 4 percent: sampling noise near 1 percent, plus finite windows and cell
assert abs(sim_v / law_v - 1) < 0.04
assert abs(sim_i / law_i - 1) < 0.04
assert abs(sim_both / (law_v + law_i) - 1) < 0.04
assert abs(sim_both / (sim_v + sim_i) - 1) < 0.05
assert sim_i > sim_v                         # one fast defect beats three slow ones

# ---- Worked example: energies in eV, entropies in k, diffusivities in cm^2/s
A_NM = 0.54
A_CM = A_NM * 1e-7
SITE_DENSITY = 8 / A_CM**3
V = dict(Ef=4.0, S=10.0, Em=0.45, D0=1e-3, f=F_V)
I = dict(Ef=4.0, S=9.0, Em=0.90, D0=0.2, f=F_I)


def fraction(X, T):
    return np.exp(X["S"] - X["Ef"] / (K_EV * T))


def mobility(X, T):
    return X["D0"] * np.exp(-X["Em"] / (K_EV * T))


def carried(X, T):
    return X["f"] * fraction(X, T) * mobility(X, T)


def activation(X):
    return X["Ef"] + X["Em"]


def prefactor(X):
    return X["f"] * np.exp(X["S"]) * X["D0"]


T_cross = (activation(I) - activation(V)) / (K_EV * np.log(prefactor(I) / prefactor(V)))
T_root = brentq(lambda T: np.log(carried(I, T) / carried(V, T)), 600, 1680)
assert abs(T_cross - T_root) < 1e-6

print(f"Correlation factor, vacancy: {F_V:.4f}")
print(f"  shift on enlarging cluster: {F_V - f_v_small:.1e}")
print(f"Correlation factor, interstitial: {F_I:.4f}")
print(f"  shift on enlarging cluster: {F_I - f_i_small:.1e}")
print(f"Mean cosine, vacancy: {cos_v:.4f}; interstitial: {cos_i:.4f}")
print(f"Simulation: {N_SITES} sites, {SIM_VAC} vacancies, 1 interstitial")
print(f"  jump-rate ratio I/V: {SIM_RATE}")
print(f"  D ratio I/V: {SIM_RATE * HOP2_I / HOP2_V:.2f}")
print("  spread rate x sites, units (a/4)^2 per vacancy jump time:")
print(f"  V only: measured {sim_v:.2f}, formula {law_v:.2f}")
print(f"  I only: measured {sim_i:.2f}, formula {law_i:.2f}")
print(f"  both:   measured {sim_both:.2f}, formula {law_v + law_i:.2f}")
print(f"Lattice constant: {A_NM} nm; sites: {SITE_DENSITY:.2e} cm^-3")
for name, X in (("V", V), ("I", I)):
    print(f"{name}: Ef {X['Ef']} eV, S {X['S']} k, Em {X['Em']} eV, D0 {X['D0']} cm^2/s")
print(f"Crossover temperature: {T_cross:.0f} K")

# Rough inputs for the neglected effects
GAP = {1600: 0.6, 1000: 0.8}                 # eV, rough hot band gaps
DOPING, EXTRA_CHARGE, PAIR_BINDING = 1e17, 0.3, 1.6   # cm^-3, eV, eV
EXCHANGE_BARRIER, ATTEMPT, HALF_WAFER = 4.6, 1e13, 0.03  # eV, 1/s, cm
BONDS_PER_SITE = sum(len(set(row)) for row in near) / 2 / N_SITES
SPREAD_NM = 5.0
print(f"Rough inputs: doping {DOPING:.0e} cm^-3, pair binding {PAIR_BINDING} eV")
print(f"  charged state +{EXTRA_CHARGE} eV, exchange barrier {EXCHANGE_BARRIER} eV")
print(f"  vibration rate {ATTEMPT:.0e} 1/s, half wafer {HALF_WAFER} cm")

for T in (1600, 1000):
    kT = K_EV * T
    part_v, part_i = carried(V, T), carried(I, T)
    D_star = part_v + part_i
    share_i = part_i / D_star
    abundance = fraction(V, T) / fraction(I, T)
    advantage = F_I * mobility(I, T) / (F_V * mobility(V, T))
    assert abundance > 1
    assert (part_i > part_v) == (T > T_cross)
    assert (advantage > abundance) == (part_i > part_v)
    # apparent activation energy: numerical slope against the share-weighted mean
    beta, h = 1 / kT, 1e-3
    logs = [np.log(sum(carried(X, 1 / (K_EV * b)) for X in (V, I)))
            for b in (beta - h, beta + h)]
    slope = -(logs[1] - logs[0]) / (2 * h)
    Q_mean = share_i * activation(I) + (1 - share_i) * activation(V)
    assert abs(slope - Q_mean) < 1e-5
    # formation-energy change of the interstitial that makes the two shares equal
    margin = kT * np.log(part_i / part_v)
    assert abs(carried(dict(I, Ef=I["Ef"] + margin), T) / part_v - 1) < 1e-9
    # intrinsic carriers with free-electron masses, and the Fermi shift by doping
    states = 2 * (const.m_e * const.k * T / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
    n_i = states * np.exp(-GAP[T] / (2 * kT))
    shift = np.arcsinh(DOPING / (2 * n_i))
    neutral = brentq(lambda s: n_i * (np.exp(s) - np.exp(-s)) - DOPING, 0, 20)
    assert abs(shift - neutral) < 1e-9
    pairs = BONDS_PER_SITE * fraction(V, T) * np.exp(PAIR_BINDING / kT)
    exchange = 4 * ATTEMPT * (3 * A_CM**2 / 16) / 6 * np.exp(-EXCHANGE_BARRIER / kT)
    jump_rate_i = 6 * mobility(I, T) / (A_CM**2 / 2)
    settle = HALF_WAFER**2 / min(mobility(V, T), mobility(I, T))
    anneal = (SPREAD_NM * 1e-7)**2 / (2 * D_star)
    assert max(pairs, exchange / D_star, jump_rate_i / ATTEMPT) < 0.2
    print(f"--- T = {T} K, kT = {kT:.4f} eV")
    print(f"C_V {fraction(V, T) * SITE_DENSITY:.2e}, C_I {fraction(I, T) * SITE_DENSITY:.2e} cm^-3")
    print(f"c_V {fraction(V, T):.2e}, c_I {fraction(I, T):.2e} per site")
    print(f"D_V {mobility(V, T):.2e}, D_I {mobility(I, T):.2e} cm^2/s")
    print(f"abundance V/I {abundance:.3f}; f*D ratio I/V {advantage:.3f}")
    print(f"carried by V {part_v:.2e}, by I {part_i:.2e} cm^2/s")
    print(f"D* {D_star:.2e} cm^2/s; I share {100 * share_i:.1f} %")
    print(f"ratio I/V {part_i / part_v:.3f}; energy margin {margin:.3f} eV")
    print(f"apparent activation energy {slope:.3f} eV")
    print(f"time for {SPREAD_NM} nm rms spread: {anneal:.2e} s")
    print(f"gap {GAP[T]} eV, n_i {n_i:.1e} cm^-3, doping effect {100 * np.expm1(shift):.2f} %")
    print(f"extra charged state adds {100 * np.exp(-EXTRA_CHARGE / kT):.1f} % to a defect")
    print(f"vacancy pairs/vacancies {pairs:.1e}; exchange/D* {exchange / D_star:.1e}")
    print(f"I jump rate/vibration rate {jump_rate_i / ATTEMPT:.1e}")
    print(f"half-wafer diffusion time of the slower defect {settle:.0f} s")

print(f"Tracer mass 30 vs 28, rate change: {100 * (1 - np.sqrt(28 / 30)):.1f} %")
print("every check passed")
```

It prints:

```
Correlation factor, vacancy: 0.5001
  shift on enlarging cluster: -3.5e-04
Correlation factor, interstitial: 0.7273
  shift on enlarging cluster: -2.0e-05
Mean cosine, vacancy: -0.3332; interstitial: -0.0303
Simulation: 1000 sites, 3 vacancies, 1 interstitial
  jump-rate ratio I/V: 2
  D ratio I/V: 5.33
  spread rate x sites, units (a/4)^2 per vacancy jump time:
  V only: measured 4.49, formula 4.50
  I only: measured 11.43, formula 11.64
  both:   measured 16.12, formula 16.14
Lattice constant: 0.54 nm; sites: 5.08e+22 cm^-3
V: Ef 4.0 eV, S 10.0 k, Em 0.45 eV, D0 0.001 cm^2/s
I: Ef 4.0 eV, S 9.0 k, Em 0.9 eV, D0 0.2 cm^2/s
Crossover temperature: 1118 K
Rough inputs: doping 1e+17 cm^-3, pair binding 1.6 eV
  charged state +0.3 eV, exchange barrier 4.6 eV
  vibration rate 1e+13 1/s, half wafer 0.03 cm
--- T = 1600 K, kT = 0.1379 eV
C_V 2.81e+14, C_I 1.04e+14 cm^-3
c_V 5.54e-09, c_I 2.04e-09 per site
D_V 3.82e-05, D_I 2.93e-04 cm^2/s
abundance V/I 2.718; f*D ratio I/V 11.123
carried by V 1.06e-13, by I 4.34e-13 cm^2/s
D* 5.40e-13 cm^2/s; I share 80.4 %
ratio I/V 4.092; energy margin 0.194 eV
apparent activation energy 4.812 eV
time for 5.0 nm rms spread: 2.32e-01 s
gap 0.6 eV, n_i 3.5e+19 cm^-3, doping effect 0.14 %
extra charged state adds 11.4 % to a defect
vacancy pairs/vacancies 1.2e-03; exchange/D* 2.2e-05
I jump rate/vibration rate 1.2e-01
half-wafer diffusion time of the slower defect 24 s
--- T = 1000 K, kT = 0.0862 eV
C_V 7.76e+06, C_I 2.85e+06 cm^-3
c_V 1.53e-16, c_I 5.62e-17 per site
D_V 5.40e-06, D_I 5.82e-06 cm^2/s
abundance V/I 2.718; f*D ratio I/V 1.569
carried by V 4.12e-22, by I 2.38e-22 cm^2/s
D* 6.50e-22 cm^2/s; I share 36.6 %
ratio I/V 0.577; energy margin -0.047 eV
apparent activation energy 4.615 eV
time for 5.0 nm rms spread: 1.92e+08 s
gap 0.8 eV, n_i 1.5e+18 cm^-3, doping effect 3.45 %
extra charged state adds 3.1 % to a defect
vacancy pairs/vacancies 3.5e-08; exchange/D* 3.7e-05
I jump rate/vibration rate 2.4e-03
half-wafer diffusion time of the slower defect 167 s
Tracer mass 30 vs 28, rate change: 3.4 %
every check passed
```
